# Exponential and Gaussian interface roughness: inverse-cube tail against Gaussian cutoff: a numerical check

```python
"""Power spectra of rough interfaces.
Result under test, with rms height D, correlation length L, wavevector q:
  C = D^2 exp(-r/L)      ->  S = 2 pi D^2 L^2 / (1 + q^2 L^2)^(3/2)
  C = D^2 exp(-r^2/L^2)  ->  S = pi D^2 L^2 exp(-q^2 L^2 / 4)
S is the plane Fourier transform of C. The first has the tail
2 pi D^2 / (L q^3), caused by the cusp of C at r = 0; the second has none.
The example is a silicon inversion layer scattered by such roughness.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0, airy, ai_zeros, expit

pi = np.pi


def s_exp(q, rms=1.0, length=1.0):
    return 2*pi*rms**2*length**2/(1 + (q*length)**2)**1.5


def s_gauss(q, rms=1.0, length=1.0):
    return pi*rms**2*length**2*np.exp(-(q*length)**2/4)


# ---------- spectra from the definition, by quadrature ----------
node, weight = np.polynomial.legendre.leggauss(24)
edges = np.linspace(0, 45, 301)
half = (edges[1] - edges[0])/2
r = ((edges[:-1] + half)[:, None] + half*node).ravel()
wr = np.tile(half*weight, 300)


def transform(corr, q):
    return 2*pi*np.sum(wr*r*corr(r)*j0(q*r))


def c_exp(x):
    return np.exp(-x)


def c_gauss(x):
    return np.exp(-x**2)


for q in (0.0, 0.5, 1.7, 5.0, 10.0, 30.0):
    assert abs(transform(c_exp, q)/s_exp(q) - 1) < 1e-7
for q in (0.0, 0.5, 1.7, 4.0, 6.0):
    assert abs(transform(c_gauss, q)/s_gauss(q) - 1) < 1e-7
# full plane integral without the Bessel function
phi = (np.arange(400) + 0.5)*2*pi/400
plane = np.sum(wr*r*c_exp(r)*np.cos(3*r[:, None]*np.cos(phi)).mean(1))*2*pi
assert abs(plane/s_exp(3.0) - 1) < 1e-8
# angular integral used in the derivation
ang = np.mean(1/(0.7 + 1.3j*np.cos(phi)))*2*pi
assert abs(ang - 2*pi/np.hypot(0.7, 1.3)) < 1e-10

# tail bounds and logarithmic slopes
for q in (5.0, 10.0, 30.0):
    tail_ratio = transform(c_exp, q)*q**3/(2*pi)
    assert 1 - 1.5/q**2 < tail_ratio < 1


def numeric_slope(corr, q):
    up, down = transform(corr, q*1.001), transform(corr, q/1.001)
    return np.log(up/down)/(2*np.log(1.001))


def slope_exp(x):
    return -3*x**2/(1 + x**2)


def slope_gauss(x):
    return -x**2/2


for q in (1.7, 4.0):
    assert abs(numeric_slope(c_exp, q) - slope_exp(q)) < 1e-4
    assert abs(numeric_slope(c_gauss, q) - slope_gauss(q)) < 1e-4

# ---------- the cusp causes the tail ----------
def c_other(x):
    return np.exp(-x - x**2)


other15 = transform(c_other, 15.0)*15**3/(2*pi)
other30 = transform(c_other, 30.0)*30**3/(2*pi)
assert abs(other30 - 1) < 0.02
assert 3 < (other15 - 1)/(other30 - 1) < 5
rounding = 0.2


def c_round(x):
    return np.exp(rounding - np.sqrt(x**2 + rounding**2))


round_ratio = {}
for q in (1.0, 10.0, 30.0):
    kap = np.sqrt(1 + q*q)
    closed = 2*pi*(1 + rounding*kap)*np.exp(-rounding*(kap - 1))/kap**3
    value = transform(c_round, q)
    assert abs(value/closed - 1) < 1e-6
    round_ratio[q] = value/s_exp(q)

# ---------- surfaces with random straight steps ----------
# Height flips sign at each line; lines have density 1/4 per unit of
# offset and angle, which makes the correlation length equal to one.
rng = np.random.default_rng(7)
n_grid, side, samples = 128, 16.0, 400
dx = side/n_grid
x = (np.arange(n_grid) - n_grid/2 + 0.5)*dx
radius = side/np.sqrt(2)
window = np.outer(np.cos(pi*x/side)**2, np.cos(pi*x/side)**2)
power = np.zeros((n_grid, n_grid))
for _ in range(samples):
    count = rng.poisson(0.25*pi*2*radius)
    angle = rng.uniform(0, pi, count)[:, None, None]
    offset = rng.uniform(-radius, radius, count)[:, None, None]
    beyond = (np.cos(angle)*x[None, :, None]
              + np.sin(angle)*x[None, None, :]) > offset
    height = 1 - 2*(beyond.sum(0) % 2)
    power += np.abs(np.fft.fft2(height*window))**2
power *= dx**2/np.sum(window**2)/samples
freq = 2*pi*np.fft.fftfreq(n_grid, dx)
q_grid = np.hypot(freq[:, None], freq[None, :])
step_ratio = {}
for centre in (4, 8):
    ring = np.abs(q_grid - centre) < 1
    step_ratio[centre] = power[ring].mean()/s_exp(q_grid[ring]).mean()
    # sampling scatter, window smearing and aliasing are a few percent each
    assert abs(step_ratio[centre] - 1) < 0.12

# ---------- variance and slope with a cutoff ----------
def slope2_exp(cut):
    return (2 + cut**2)/np.sqrt(1 + cut**2) - 2


for cut in (3.0, 12.0):
    below = quad(lambda q: q*s_exp(q)/(2*pi), 0, cut)[0]
    assert abs(1 - below - 1/np.sqrt(1 + cut**2)) < 1e-8
    grad = quad(lambda q: q**3*s_exp(q)/(2*pi), 0, cut)[0]
    assert abs(grad - slope2_exp(cut)) < 1e-7
below = quad(lambda q: q*s_gauss(q)/(2*pi), 0, 3)[0]
assert abs(1 - below - np.exp(-9/4)) < 1e-8
assert abs(quad(lambda q: q**3*s_gauss(q)/(2*pi), 0, 30)[0] - 4) < 1e-7

# ---------- where the two spectra cross, in units of q L ----------
def log_ratio(xq, scale=1.0):
    return np.log(s_exp(xq, 1, scale)) - np.log(s_gauss(xq))


cross_low = brentq(log_ratio, 0.3, 2)
cross_high = brentq(log_ratio, 2, 6)
cross_plateau = brentq(log_ratio, 2, 6, args=(1/np.sqrt(2),))
for xq in (cross_low, cross_high):
    assert abs(transform(c_exp, xq)/transform(c_gauss, xq) - 1) < 1e-6
assert log_ratio(0.1) > 0 > log_ratio(2.0) and log_ratio(6.0) > 0

# ---------- scattering rate: angle average against a sum over states ----
theta = (np.arange(200) + 0.5)*pi/200


def angle_average(k, spectrum, screen=1.0):
    q = 2*k*np.sin(theta/2)
    return np.mean(spectrum(q)*(1 - np.cos(theta))/screen**2)


dk, width = 0.005, 0.02
axis = np.arange(-400, 400)*dk + dk/2
kx, ky = np.meshgrid(axis, axis, indexing="ij")
k_abs = np.hypot(kx, ky)
delta = np.exp(-((k_abs**2 - 1)/2/width)**2/2)/(width*np.sqrt(2*pi))
state_sum = 2*pi*np.sum(s_exp(np.hypot(kx - 1, ky))*(1 - kx/k_abs)
                        * delta)*dk**2/(2*pi)**2
# the finite width of the energy delta limits the agreement
assert abs(state_sum/angle_average(1.0, s_exp) - 1) < 0.005

# ---------- silicon channel: inputs, lengths in nm ----------
rms, corr_len = 0.3, 1.5
n_sheet, n_depl = 1e17, 3e16             # per square metre
eps_si, eps_ox = 11.7, 3.9
mass_t, mass_l = 0.19, 0.916
temperature, atom_step = 300.0, 0.38
deform_ev, density, sound = 12.0, 2330.0, 9000.0
e, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
mass = mass_t*m0
kt = const.k*temperature
field = e*(n_depl + n_sheet/2)/(eps_si*eps0)
field_ox = e*(n_depl + n_sheet)/(eps_ox*eps0)
k_f = np.sqrt(pi*n_sheet)*1e-9           # two spins, two valleys
e_f = (hbar*k_f*1e9)**2/(2*mass)
dos = 2*mass/(pi*hbar**2)
assert abs(dos*e_f/n_sheet - 1) < 1e-12

spectra = {
    "exponential": lambda q: s_exp(q, rms, corr_len),
    "Gaussian": lambda q: s_gauss(q, rms, corr_len),
    "exp, equal S(0)": lambda q: s_exp(q, rms, corr_len/np.sqrt(2)),
}
assert abs(spectra["exp, equal S(0)"](0)/spectra["Gaussian"](0) - 1) < 1e-12
rate_factor = mass*(e*field)**2/hbar**3*1e-36


def mobility(average):                   # cm2/Vs
    return e/(mass*rate_factor*average)*1e4


# triangular well: Airy state checked against a grid Hamiltonian
zeros = -ai_zeros(2)[0]


def well_scale(mz):
    return (hbar**2/(2*mz*m0))**(1/3)*(e*field)**(2/3)


well_len = well_scale(mass_l)/(e*field)
h = 0.02e-9
z = np.arange(1, 1001)*h
kin = hbar**2/(2*mass_l*m0*h*h)/e
levels, vectors = eigh_tridiagonal(2*kin + field*z, -kin*np.ones(999),
                                   select="i", select_range=(0, 1))
assert np.allclose(levels, zeros*well_scale(mass_l)/e, rtol=2e-3)
wall_slope = vectors[0, 0]/np.sqrt(h)/h
wall_force = hbar**2/(2*mass_l*m0)*wall_slope**2
assert abs(wall_force/(e*field) - 1) < 5e-3

# static screening with the finite thickness of the Airy state
xi = (np.arange(300) + 0.5)*12/300
prob = airy(xi - zeros[0])[0]**2
prob /= prob.sum()
zz = xi*well_len
apart = np.abs(zz[:, None] - zz)
together = zz[:, None] + zz
image = (eps_si - eps_ox)/(eps_si + eps_ox)


def dielectric(q_nm):
    q = q_nm*1e9
    kernel = np.exp(-q*apart) + image*np.exp(-q*together)
    return 1 + dos*e**2/(2*eps_si*eps0*q)*(prob @ kernel @ prob)


thin = 1 + dos*e**2/((eps_si + eps_ox)*eps0*1e5)
assert abs(dielectric(1e-4)/thin - 1) < 1e-3
screen = np.array([dielectric(q) for q in 2*k_f*np.sin(theta/2)])

# thermal average at fixed density in the lowest subband
chem = kt*np.log(np.expm1(n_sheet/(dos*kt)))
top = chem + 25*kt
energy = (np.arange(600) + 0.5)*top/600
occ = expit((chem - energy)/kt)
thermal_weight = energy*occ*(1 - occ)/kt
assert abs(thermal_weight.sum()*top/600*dos/n_sheet - 1) < 1e-3
k_energy = np.sqrt(2*mass*energy)/hbar*1e-9
table = {}
for name, spectrum in spectra.items():
    bare = mobility(angle_average(k_f, spectrum))
    screened = mobility(angle_average(k_f, spectrum, screen))
    mob_e = np.array([mobility(angle_average(k, spectrum))
                      for k in k_energy])
    warm = np.sum(mob_e*thermal_weight)/thermal_weight.sum()
    table[name] = (bare, screened, warm)
for column in range(3):
    assert table["exponential"][column] > table["Gaussian"][column]
    assert table["exp, equal S(0)"][column] > table["Gaussian"][column]

# other subbands, at the same chemical potential
gap_same = (zeros[1] - zeros[0])*well_scale(mass_l)
gap_other = zeros[0]*(well_scale(mass_t) - well_scale(mass_l))
dos_other = 4*np.sqrt(mass_t*mass_l)*m0/(pi*hbar**2)
frac_same = dos*kt*np.log1p(np.exp((chem - gap_same)/kt))/n_sheet
frac_other = dos_other*kt*np.log1p(np.exp((chem - gap_other)/kt))/n_sheet

# acoustic phonons, equipartition, same golden rule
inv_width = np.sum(prob**2)/(zz[1] - zz[0])
phonon_rate = (mass/hbar**3*(deform_ev*e)**2*kt
               / (density*sound**2)*inv_width)
mob_phonon = e/(mass*phonon_rate)*1e4

# reach of the tail and atomic cutoff
k_cross = cross_high/(2*corr_len)
n_cross = (k_cross*1e9)**2/pi
field_cross = e*(n_cross + n_depl)/(eps_ox*eps0)
e_cross = (hbar*k_cross*1e9)**2/(2*mass)
cut = pi/atom_step*corr_len
q2 = 2*k_f
x2 = q2*corr_len
assert cross_low < x2 < cross_high

# ---------- report ----------
print(f"rms height {rms} nm, correlation length {corr_len} nm")
print(f"sheet density {n_sheet*1e-4:.1e}, depletion {n_depl*1e-4:.1e} cm^-2")
print(f"masses {mass_t}, {mass_l} m0; permittivities {eps_si}, {eps_ox}")
print(f"temperature {temperature:.0f} K, atomic spacing {atom_step} nm")
print("-- dimensionless checks (lengths in correlation lengths)")
for q in (1.0, 5.0, 10.0):
    print(f"qL={q:.0f}: S_exp {s_exp(q):.4e}, S_gauss {s_gauss(q):.4e}")
    print(f"  S_exp/tail {s_exp(q)*q**3/(2*pi):.4f},"
          f" S_exp/S_gauss {s_exp(q)/s_gauss(q):.3e}")
print(f"crossings at equal L: qL = {cross_low:.3f} and {cross_high:.3f}")
print(f"crossing at equal S(0): qL = {cross_plateau:.3f}")
print(f"other cusped C, S/tail: {other15:.4f} (qL=15), {other30:.4f} (30)")
print(f"cusp rounded over {rounding} L, S/S_exp:"
      f" {round_ratio[10.0]:.3f} (qL=10), {round_ratio[30.0]:.4f} (30)")
print(f"stepped surfaces ({samples}), S/S_exp:"
      f" {step_ratio[4]:.3f} (qL 3-5), {step_ratio[8]:.3f} (7-9)")
print("-- silicon channel")
print(f"mean channel field {field*1e-8:.3f} MV/cm")
print(f"oxide field {field_ox*1e-8:.2f} MV/cm")
print(f"Fermi wavevector {k_f:.4f} nm^-1, 2kF {q2:.4f} nm^-1")
print(f"2kF times correlation length {x2:.3f}")
print(f"Fermi energy {e_f/e:.4f} eV, kT {kt/e:.4f} eV")
for name, spectrum in spectra.items():
    print(f"{name}: S(0) {spectrum(0):.4f}, S(2kF) {spectrum(q2):.4f} nm^4")
print(f"log slopes at 2kF: exponential {slope_exp(x2):.3f},"
      f" Gaussian {slope_gauss(x2):.3f}")
print("roughness mobility, cm2/Vs: bare 0 K | screened 0 K | bare 300 K")
for name, row in table.items():
    print(f"{name}: {row[0]:.0f} | {row[1]:.0f} | {row[2]:.0f}")
print("-- reach of the tail (upper crossing at equal L, all in lowest subband)")
print(f"wavevector {2*k_cross:.3f} nm^-1, density {n_cross*1e-4:.2e} cm^-2")
print(f"oxide field at that density {field_cross*1e-8:.1f} MV/cm")
print(f"electron energy for backscattering there {e_cross/e:.3f} eV")
print(f"occupation at that energy, 300 K: {expit((chem-e_cross)/kt):.1e}")
print("-- neglected effects")
print(f"dielectric function at 2kF {dielectric(q2):.3f}")
print(f"triangular-well subband gaps: same valleys {gap_same/e:.3f} eV,"
      f" other valleys {gap_other/e:.3f} eV")
print(f"triangular-well occupation relative to lowest: {100*frac_same:.1f} %,"
      f" {100*frac_other:.1f} %")
print(f"phonon inputs: {deform_ev} eV, {density} kg/m3, {sound} m/s")
print(f"acoustic-phonon mobility {mob_phonon:.0f} cm2/Vs")
print(f"atomic cutoff {pi/atom_step:.2f} nm^-1, times L {cut:.2f}")
print(f"exponential variance above cutoff {100/np.sqrt(1+cut**2):.1f} %")
print(f"Gaussian variance above cutoff {100*np.exp(-cut**2/4):.1e} %")
print(f"rms slope: exponential {rms/corr_len*np.sqrt(slope2_exp(cut)):.3f}"
      f" (to cutoff), Gaussian {2*rms/corr_len:.3f}")
print("verified")
```

Running it gives:

```
rms height 0.3 nm, correlation length 1.5 nm
sheet density 1.0e+13, depletion 3.0e+12 cm^-2
masses 0.19, 0.916 m0; permittivities 11.7, 3.9
temperature 300 K, atomic spacing 0.38 nm
-- dimensionless checks (lengths in correlation lengths)
qL=1: S_exp 2.2214e+00, S_gauss 2.4467e+00
  S_exp/tail 0.3536, S_exp/S_gauss 9.079e-01
qL=5: S_exp 4.7394e-02, S_gauss 6.0647e-03
  S_exp/tail 0.9429, S_exp/S_gauss 7.815e+00
qL=10: S_exp 6.1901e-03, S_gauss 4.3630e-11
  S_exp/tail 0.9852, S_exp/S_gauss 1.419e+08
crossings at equal L: qL = 0.905 and 3.620
crossing at equal S(0): qL = 3.380
other cusped C, S/tail: 1.0349 (qL=15), 1.0084 (30)
cusp rounded over 0.2 L, S/S_exp: 0.493 (qL=10), 0.0211 (30)
stepped surfaces (400), S/S_exp: 1.025 (qL 3-5), 1.028 (7-9)
-- silicon channel
mean channel field 1.237 MV/cm
oxide field 6.03 MV/cm
Fermi wavevector 0.5605 nm^-1, 2kF 1.1210 nm^-1
2kF times correlation length 1.681
Fermi energy 0.0630 eV, kT 0.0259 eV
exponential: S(0) 1.2723, S(2kF) 0.1699 nm^4
Gaussian: S(0) 0.6362, S(2kF) 0.3138 nm^4
exp, equal S(0): S(0) 0.6362, S(2kF) 0.1696 nm^4
log slopes at 2kF: exponential -2.216, Gaussian -1.414
roughness mobility, cm2/Vs: bare 0 K | screened 0 K | bare 300 K
exponential: 593 | 2596 | 852
Gaussian: 419 | 1641 | 544
exp, equal S(0): 689 | 2830 | 917
-- reach of the tail (upper crossing at equal L, all in lowest subband)
wavevector 2.414 nm^-1, density 4.64e+13 cm^-2
oxide field at that density 22.9 MV/cm
electron energy for backscattering there 0.292 eV
occupation at that energy, 300 K: 1.3e-04
-- neglected effects
dielectric function at 2kF 1.718
triangular-well subband gaps: same valleys 0.151 eV, other valleys 0.139 eV
triangular-well occupation relative to lowest: 1.2 %, 8.6 %
phonon inputs: 12.0 eV, 2330.0 kg/m3, 9000.0 m/s
acoustic-phonon mobility 1288 cm2/Vs
atomic cutoff 8.27 nm^-1, times L 12.40
exponential variance above cutoff 8.0 %
Gaussian variance above cutoff 2.0e-15 %
rms slope: exponential 0.649 (to cutoff), Gaussian 0.400
verified
```
